# Fröhlich coupling of a 1s exciton: charge cancellation and equal masses

A calculation of how excitons scatter from longitudinal optical (LO) phonons must settle early which internal exciton states to keep and how to sample small phonon wave vectors $\mathbf q$. The Fröhlich coupling of a single carrier diverges as $1/q$, which calls for special care near $q=0$. For an exciton that stays in its 1s state, the electron and hole contributions combine to

$$
g(\mathbf q)=V_q\,G(q),\qquad G(q)=F(p_hq)-F(p_eq),\qquad F(k)=\frac{1}{[1+(ka/2)^2]^2}.
$$

Here $V_q\propto 1/q$ is the single-carrier coupling, $a$ is the exciton radius, and $p_e=m_e/M$ and $p_h=m_h/M$ are the mass fractions, with $M=m_e+m_h$. This form holds for isotropic, parabolic, nondegenerate bands. At small $q$ the amplitude $g$ falls to zero linearly, so once the two separately divergent terms are combined, a 1s-only calculation in this model has no divergence left to treat there: $g\propto|\mathbf q|$ keeps only a cusp at $\mathbf q=0$, and $|g|^2\propto q^2$ is smooth. For equal masses $g$ vanishes at every $q$. This does not decouple the exciton from the lattice, because transitions to other internal states survive. A basis containing only 1s would miss them.

## Model and single-carrier coupling

Atomic units are used in the algebra. The bands are isotropic, parabolic and nondegenerate, and one LO mode has the constant frequency $\omega$. Electron-hole exchange and short-range phonon coupling are left out. With a sign convention that gives the electron $z_e=+1$ and the hole $z_h=-1$, the phonon part of the Hamiltonian is

$$
H_{\rm ph}=\sum_{\mathbf q}\omega b_{\mathbf q}^\dagger b_{\mathbf q}
+\sum_{\mathbf q}V_q\rho_{\mathbf q}(b_{\mathbf q}+b_{-\mathbf q}^\dagger),
\qquad
\rho_{\mathbf q}=e^{i\mathbf q\cdot\mathbf r_e}-e^{i\mathbf q\cdot\mathbf r_h}.
$$

$V_q$ is chosen real, and reversing both charge signs changes only the sign of $g$.

The size of $V_q$ follows from static charges. Collecting the terms with $b_{\mathbf q}$ and $b_{\mathbf q}^\dagger$, and using $\rho_{-\mathbf q}=\rho_{\mathbf q}^*$, we complete the square:

$$
\omega b_{\mathbf q}^\dagger b_{\mathbf q}+V_q\rho_{\mathbf q}b_{\mathbf q}+V_q\rho_{\mathbf q}^*b_{\mathbf q}^\dagger
=\omega\Big(b_{\mathbf q}^\dagger+\frac{V_q\rho_{\mathbf q}}{\omega}\Big)\Big(b_{\mathbf q}+\frac{V_q\rho_{\mathbf q}^*}{\omega}\Big)-\frac{V_q^2|\rho_{\mathbf q}|^2}{\omega}.
$$

The last term is the energy gained by displacing the lattice. Since $|\rho_{\mathbf q}|^2=2-2\cos(\mathbf q\cdot\mathbf r)$, with $\mathbf r=\mathbf r_e-\mathbf r_h$, its part depending on the separation is $+\sum_{\mathbf q}(2V_q^2/\omega)\cos(\mathbf q\cdot\mathbf r)$.

Without lattice motion the attraction is $-1/(\varepsilon_\infty r)$. With static lattice response it must become $-1/(\varepsilon_0r)$. The lattice must therefore supply $c/r$, where $c=1/\varepsilon_\infty-1/\varepsilon_0$. In a volume $\Omega$, Poisson's equation gives $1/r$ the Fourier coefficients $4\pi/(\Omega q^2)$. Hence $2V_q^2/\omega=4\pi c/(\Omega q^2)$, or

$$
V_q^2=\frac{2\pi\omega c}{\Omega q^2}.
$$

Because the phonons appear explicitly, the direct attraction that forms the exciton is screened by $\varepsilon_\infty$ alone. Using $\varepsilon_0$ there would count the lattice response twice. The 1s state built with $\varepsilon_\infty$ is the phonon-free starting point. It is close to the exciton that actually scatters only when the binding energy is well above $\omega$. In the opposite case the lattice follows the relative motion and the binding approaches the $\varepsilon_0$ value: for GaAs-like parameters ($m_e=0.067$, $m_h=0.5$, $\varepsilon_\infty=10.9$, $\varepsilon_0=12.9$, $\omega=36$ meV) the second-order sum over all internal states moves it from 6.8 to 4.8 meV. The radius derived below from $\varepsilon_\infty$ should then not be used unchanged in $G$.

## First derivation: positions

Let $\mathbf R=p_e\mathbf r_e+p_h\mathbf r_h$. Since $p_e+p_h=1$,

$$
\mathbf r_e=\mathbf R+p_h\mathbf r,\qquad \mathbf r_h=\mathbf R-p_e\mathbf r.
$$

The electron's displacement from the centre of mass contains the hole's mass fraction: the lighter particle moves farther.

The chain rule gives $\nabla_e=p_e\nabla_R+\nabla_r$ and $\nabla_h=p_h\nabla_R-\nabla_r$. In the kinetic energy the mixed derivative has the coefficient $-(p_e/m_e-p_h/m_h)=-(1/M-1/M)=0$. What remains is

$$
-\frac{\nabla_R^2}{2M}-\frac{\nabla_r^2}{2\mu},\qquad \frac1\mu=\frac1{m_e}+\frac1{m_h}.
$$

The states are therefore $\Omega^{-1/2}e^{i\mathbf K\cdot\mathbf R}\phi(\mathbf r)$, with $\phi=(\pi a^3)^{-1/2}e^{-r/a}$ for 1s. To find $a$, use $\phi''+2\phi'/r=[1/a^2-2/(ar)]\phi$. The $1/r$ terms of the Schrödinger equation cancel if $1/(\mu a)=1/\varepsilon_\infty$. Thus $a=\varepsilon_\infty/\mu$, and the internal energy is $-1/(2\mu a^2)=-\mu/(2\varepsilon_\infty^2)$.

In the coupling, $e^{i\mathbf q\cdot\mathbf R}$ factors out, and the integral over $\mathbf R$ requires $\mathbf K'=\mathbf K+\mathbf q$. The operator left for the internal motion is

$$
O=e^{ip_h\mathbf q\cdot\mathbf r}-e^{-ip_e\mathbf q\cdot\mathbf r}.
$$

Phonon occupation factors multiply $g$ separately: $\sqrt{N}$ for absorption of a phonon $\mathbf q$, or $\sqrt{N+1}$ for emission of a phonon $-\mathbf q$.

The 1s expectation value needs one integral. Integrating over angles first,

$$
\int d^3r\,e^{-\beta r}e^{i\mathbf k\cdot\mathbf r}
=\frac{4\pi}{k}\int_0^\infty dr\,r e^{-\beta r}\sin kr
=\frac{4\pi}{k}\,{\rm Im}\frac1{(\beta-ik)^2}
=\frac{8\pi\beta}{(\beta^2+k^2)^2}.
$$

The 1s density has $\beta=2/a$ and prefactor $1/(\pi a^3)$, so

$$
F(k)=\frac{16/a^4}{(4/a^2+k^2)^2}=\frac1{[1+(ka/2)^2]^2}.
$$

$F$ is even in $k$, so the two terms of $O$ give $G=F(p_hq)-F(p_eq)$.

To expose the cancellation, set $A=1+(p_hqa/2)^2$ and $B=1+(p_eqa/2)^2$. Then $G=A^{-2}-B^{-2}=(B-A)(B+A)/(A^2B^2)$. Because $p_h^2-p_e^2=(p_h-p_e)(p_h+p_e)=p_h-p_e$,

$$
G(q)=-(p_h-p_e)\Big(\frac{qa}{2}\Big)^2\frac{A+B}{A^2B^2}.
$$

For $qa\ll1$, $A$ and $B$ tend to one and $G\to-(p_h-p_e)(qa)^2/2$. Multiplication by $V_q\propto1/q$ leaves $g\propto q$. Neutrality removes the constant term of $G$, and the even 1s density removes the linear one. The first survivor is the difference in the spread of the two charge clouds about $\mathbf R$.

If the hole is much heavier, $p_h\to1$ and $p_e\to0$, so $G\to F(q)-1$. This describes a point hole surrounded by an electron cloud. For $1\ll qa\ll1/p_e$ the cloud averages out, leaving the bare hole coupling. For any finite hole mass $F(p_eq)$ also decays once $p_eqa$ exceeds one, and $G$ returns to zero.

For equal masses the two clouds coincide and $G=0$ at every $q$.

## Second derivation: momenta

The same amplitude can be found without positions, by following the momentum given to each carrier. Let $c^\dagger$ and $d^\dagger$ create electrons and holes. The exciton state is

$$
|\mathbf K\rangle=\sum_{\mathbf k}\phi_{\mathbf k}\,
c^\dagger_{\mathbf k+p_e\mathbf K}d^\dagger_{-\mathbf k+p_h\mathbf K}|0\rangle,
\qquad \sum_{\mathbf k}|\phi_{\mathbf k}|^2=1.
$$

For carrier momenta $\mathbf k_e$ and $\mathbf k_h$, the relative momentum is $\mathbf k=p_h\mathbf k_e-p_e\mathbf k_h$. A kick $\mathbf q$ to the electron changes it to $\mathbf k+p_h\mathbf q$; the same kick to the hole changes it to $\mathbf k-p_e\mathbf q$. Both raise the total momentum by $\mathbf q$. Projection on the final 1s state gives

$$
g(\mathbf q)=V_q[S(p_h\mathbf q)-S(-p_e\mathbf q)],\qquad
S(\mathbf s)=\sum_{\mathbf k}\phi^*_{\mathbf k+\mathbf s}\phi_{\mathbf k}.
$$

The form factor now measures how well the shifted momentum amplitude overlaps the original one.

The Fourier integral above, with $\beta=1/a$, gives $\phi_{\mathbf k}=\Omega^{-1/2}8\sqrt\pi\,a^{3/2}/(1+k^2a^2)^2$. Replace the sum by $\Omega\int d^3k/(2\pi)^3$ and set $\mathbf u=a\mathbf k$, $\mathbf t=a\mathbf s$. Then

$$
S=\frac8{\pi^2}J,\qquad
J=\int\frac{d^3u}{(1+u^2)^2(1+|\mathbf u+\mathbf t|^2)^2}.
$$

To combine the denominators, start from

$$
\frac1{CD}=\int_0^1\frac{dx}{[xC+(1-x)D]^2},
$$

which follows from the antiderivative $x/\{D[xC+(1-x)D]\}$. Differentiating once with respect to $C$ and once with respect to $D$ gives

$$
\frac1{C^2D^2}=6\int_0^1\frac{x(1-x)\,dx}{[xC+(1-x)D]^4}.
$$

Take $C=1+|\mathbf u+\mathbf t|^2$ and $D=1+u^2$. The bracket becomes $|\mathbf u+x\mathbf t|^2+L$, with $L=1+x(1-x)t^2$. Shift $\mathbf u$ by $-x\mathbf t$, then scale it by $\sqrt L$. The momentum integral is

$$
\int\frac{d^3u}{(u^2+L)^4}
=L^{-5/2}\,4\pi\int_0^\infty\frac{u^2du}{(1+u^2)^4}
=\frac{\pi^2}{8}L^{-5/2}.
$$

The last radial integral is $\pi/32$: with $u=\tan\theta$ it becomes $\int_0^{\pi/2}(\cos^4\theta-\cos^6\theta)d\theta=3\pi/16-5\pi/32$.

For the integral over $x$, put $x=(1+y)/2$, $\lambda=t^2/4$ and $b=1+\lambda$, so that $L=b-\lambda y^2$. The integrand is even in $y$, hence

$$
I=\int_0^1\frac{x(1-x)}{L^{5/2}}dx=\frac14\int_0^1\frac{1-y^2}{L^{5/2}}dy.
$$

Two derivatives supply what is needed:

$$
\frac{d}{dy}\frac{y}{L^{1/2}}=\frac{b}{L^{3/2}},\qquad
\frac{d}{dy}\frac{y^3}{L^{3/2}}=\frac{3by^2}{L^{5/2}}.
$$

At $y=1$, $L=1$. Therefore $\int_0^1L^{-3/2}dy=1/b$ and $\int_0^1y^2L^{-5/2}dy=1/(3b)$. Writing $b=L+\lambda y^2$ also gives

$$
\int_0^1\frac{dy}{L^{5/2}}=\frac1b\Big(\frac1b+\frac{\lambda}{3b}\Big)=\frac{3+\lambda}{3b^2}.
$$

Subtracting $1/(3b)=(1+\lambda)/(3b^2)$ leaves $2/(3b^2)$. Thus $I=1/(6b^2)$, $J=6(\pi^2/8)I=\pi^2/(8b^2)$, and

$$
S(\mathbf s)=\frac1{b^2}=\frac1{[1+(sa/2)^2]^2}=F(s).
$$

This is the first result again. For equal masses the two kicks shift the relative momentum by $+\mathbf q/2$ and $-\mathbf q/2$. The overlaps are equal and cancel.

## What each derivation assumes

Both derivations treat $g$ as the lowest-order vertex between rigid 1s states, and both set the overlap of the periodic Bloch functions to one, a long-wavelength approximation. They differ in what can be relaxed.

The position route needs parabolic bands to separate $\mathbf R$ from $\mathbf r$, but its cancellations do not need a hydrogenic $\phi$. Normalization removes the $1/q$ term. For equal masses, $O=2i\sin(\mathbf q\cdot\mathbf r/2)$ is odd, so it cannot connect internal states of the same parity.

The momentum route can start from a general envelope $A_{\mathbf K}(\mathbf k_e)$, with $\mathbf k_h=\mathbf K-\mathbf k_e$:

$$
\frac{g}{V_q}=\sum_{\mathbf k_e}\big[A^*_{\mathbf K+\mathbf q}(\mathbf k_e+\mathbf q)-A^*_{\mathbf K+\mathbf q}(\mathbf k_e)\big]A_{\mathbf K}(\mathbf k_e).
$$

This form does not require parabolic bands. If the envelope varies smoothly, the bracket is linear in $\mathbf q$ at leading order and the sum is $i\mathbf q\cdot\langle\mathbf r\rangle$. The divergence is still removed, but $g$ tends to zero along every direction of $\mathbf q$ only if the mean electron-hole separation $\langle\mathbf r\rangle$ vanishes; otherwise its limit is finite and depends on the direction of approach. The closed formula for $F$ returns when $A_{\mathbf K}(\mathbf k_e)=\phi_{\mathbf k_e-p_e\mathbf K}$ and $\phi$ is the 1s function.

## What survives for equal masses

The 2p state oriented along $\mathbf q$ is $\phi_{2p}=z e^{-r/2}/(4\sqrt{2\pi})$ in units of $a$. Its product with 1s decays as $e^{-3r/2}$. Differentiating the earlier Fourier integral gives

$$
\int d^3r\,z e^{-\beta r}e^{isz}=-i\frac{d}{ds}\frac{8\pi\beta}{(\beta^2+s^2)^2}
=\frac{32\pi i\beta s}{(\beta^2+s^2)^3}.
$$

With $\beta=3/2$ and the prefactor $1/(4\sqrt2\,\pi)$, each exponential contributes $6\sqrt2\,i s/(9/4+s^2)^3$. This is odd in $s$, so the two terms of $O$ add. With $\kappa=qa$,

$$
T=6\sqrt2\,i\left[\frac{p_h\kappa}{(9/4+p_h^2\kappa^2)^3}+\frac{p_e\kappa}{(9/4+p_e^2\kappa^2)^3}\right].
$$

At small $q$, $T\to0.745\,i\kappa$ for any mass ratio, and $V_qT$ tends to a constant. For a 2p orbital of fixed orientation this limit depends on the direction of $\mathbf q$.

The total weight of all internal final states follows from completeness:

$$
\langle1s|O^\dagger O|1s\rangle=\langle2-2\cos(\mathbf q\cdot\mathbf r)\rangle=2-2F(q).
$$

At fixed $a$ it is independent of the mass ratio for every $q$, whereas $T$ is so only as $q\to0$.

## Worked example

Take the model parameters $\varepsilon_\infty=4$, $\varepsilon_0=5$, a phonon energy of 0.030 eV, and masses 0.2 and 0.8. The reduced mass is 0.16, which gives $a=13.2$ Å and a binding energy of 0.136 eV before coupling to phonons. Two masses of 0.32 give the same $\mu$, $a$ and binding.

For the unequal masses at $qa=2$,

$$
G=\frac1{(1+0.8^2)^2}-\frac1{(1+0.2^2)^2}=0.372-0.925=-0.553.
$$

Here $\sqrt\Omega\,|V_q|=2.44$ eV Å$^{3/2}$, so $\sqrt\Omega\,|g|=1.35$ eV Å$^{3/2}$. At $qa=0.1$ the single-carrier value has risen to 48.7, while the exciton value has dropped to 0.146, in the same unit. The strongest 1s coupling, 1.37, lies at $q=0.130$ Å$^{-1}$.

For equal masses the 1s amplitude is zero, but the 2p amplitude tends to 3.63 eV Å$^{3/2}$ as $q\to0$. The phonon-free 1s–2p energy difference is 0.102 eV, more than one phonon energy. An exciton at rest therefore cannot reach 2p by absorbing one phonon, but 2p still enters as a virtual state.

Let $W$ be the squared internal matrix element of a channel: $G^2$ for 1s and $|T|^2$ for 2p. Since $O$ depends only on the coordinate along $\mathbf q$, the two 2p states perpendicular to $\mathbf q$, which are odd in a transverse coordinate, have zero matrix element. Thus $|T|^2$ is the weight of the whole 2p level and depends only on $|\mathbf q|$. For an exciton at rest and no thermal phonons, a channel with weight $W$ and excitation energy $\Delta$ shifts the energy in second order by

$$
\delta E=-\sum_{\mathbf q}\frac{V_q^2W}{\omega+\Delta+q^2/2M}
=-\frac{\omega c}{\pi}\int_0^\infty\frac{W\,dq}{\omega+\Delta+q^2/2M}.
$$

The factor $1/\pi$ is $4\pi\cdot2\pi/(2\pi)^3$. For unequal masses the 1s and 2p channels lower the energy by 0.0043 and 0.0013 eV. For equal masses they give zero and 0.0015 eV. These are continuum-model values with no zone cutoff. About a quarter of the 1s shift comes from $q>0.3$ Å$^{-1}$ and 2% from $q>0.6$ Å$^{-1}$, where unit Bloch overlap, parabolic bands and a constant $\omega$ are doubtful for a real crystal.

These are partial sums. At $qa=2$ and equal masses, 2p carries a weight of 0.244 out of 1.50, so most of the weight lies in higher bound and continuum states. Summed over all internal states, the second-order lowering in this model is about 0.014 eV for unequal and 0.010 eV for equal masses. The 1s and 2p channels together supply about 40% and 16% of it, and about one sixth comes from $q>0.76$ Å$^{-1}$. The free carriers are lowered more, by 0.043 and 0.036 eV per pair, so the binding measured against them drops to about 0.107 and 0.110 eV. A lattice-energy calculation has to include the higher states or show that their contribution is negligible.

The numerical check compares $F$, $G$, $T$ and the total weight with direct quadrature over the wave functions.

## Values computed for the example and the checks

```
eps_inf = 4.0, eps_0 = 5.0, c = 0.0500
phonon energy = 0.0300 eV
unequal masses m_e, m_h = 0.20, 0.80 electron masses
mass fractions p_e, p_h = 0.20, 0.80
equal masses = 0.32 electron masses each
total masses: unequal 1.00, equal 0.64
reduced mass in both cases = 0.160 electron masses
exciton radius a = 13.2294 angstrom
exciton binding energy = 0.13606 eV
1s-2p energy difference = 0.10204 eV
Amplitudes below are times sqrt(Omega), in eV angstrom^(3/2)
UNEQUAL: qa, q (1/angstrom), F(p_h q), F(p_e q), G, |V|, |V G|
 0.1 0.00756 0.996808 0.999800 -0.002992 48.7363 0.1458
 0.5 0.03779 0.924556 0.995019 -0.070462 9.7473 0.6868
 1.0 0.07559 0.743163 0.980296 -0.237133 4.8736 1.1557
 2.0 0.15118 0.371802 0.924556 -0.552754 2.4368 1.3470
 4.0 0.30236 0.078904 0.743163 -0.664259 1.2184 0.8093
 8.0 0.60471 0.007915 0.371802 -0.363887 0.6092 0.2217
EQUAL: qa, G, |T|^2 (2p), total weight 2-2F(q), |V T|
 0.1 0.000000 0.005512 0.009963 3.6185
 0.5 0.000000 0.117702 0.228374 3.3441
 1.0 0.000000 0.294912 0.720000 2.6467
 2.0 0.000000 0.244395 1.500000 1.2047
 4.0 0.000000 0.019327 1.920000 0.1694
 8.0 0.000000 0.000125 1.993080 0.0068
strongest 1s-1s coupling, unequal: qa = 1.7224
  q there = 0.13019 1/angstrom
  G there = -0.48336
  |V G| there = 1.3677 eV angstrom^(3/2)
1s-2p dipole length / a = 0.74494
|V T| as q -> 0 = 3.6305 eV angstrom^(3/2)
small-q test at qa = 0.02: G/law = 0.9998980
lattice energy lowering, unequal, 1s channel = 0.004253 eV
lattice energy lowering, unequal, 2p channel = 0.001300 eV
lattice energy lowering, equal, 1s channel = 0.000000 eV
lattice energy lowering, equal, 2p channel = 0.001512 eV
free electron 0.2: alpha = 0.4762, lowering = 0.014286 eV
free hole 0.8: alpha = 0.9524, lowering = 0.028572 eV
free equal-mass carrier: alpha = 0.6023, lowering = 0.018070 eV
largest quadrature deviation below 1e-9: True
```
